Autocatalytic and Langmuir uptake of the first oxide layer on silicon

At the same oxygen supply, two rate laws for the first oxide layer on silicon give very different times to half coverage: 26 s for one and 869 s for the other. The slow law also starts slowly. Its uptake at the beginning is 25 times smaller than the uptake it reaches when half the surface is covered, whereas the fast law has its greatest uptake at the first instant. These numbers are for a surface that starts with 1 % oxide. The slow start arises because existing oxide is needed to make more oxide. In the surface model below, this dependence on oxide, and with it the long time, comes from a loss: most of the adsorbed oxygen leaves as SiO before oxide can capture it.

**1. The two laws and their conventions**

Let θ be the fraction of the surface covered by the first oxide layer. "Uptake" means dθ/dt, the growth rate of that fraction. Temperature and pressure are constant, and further layers are not counted. The two laws are

dθ/dt = k θ(1 − θ)  (autocatalytic)
dθ/dt = k_L (1 − θ)  (Langmuir)

with positive constants k and k_L. Both contain the bare fraction 1 − θ, because only bare surface can be converted. The autocatalytic law has the further factor θ, because conversion needs oxide nearby. The coverage at t = 0 is θ₀, with 0 < θ₀ < 1. The seed is essential: with θ₀ = 0 the autocatalytic rate is zero and remains zero.

**2. Solution of the autocatalytic law**

Separate the variables and use

1/[θ(1 − θ)] = 1/θ + 1/(1 − θ),

which is confirmed by putting the right side over a common denominator. Integration from θ₀ to θ gives

kt = ln(θ/θ₀) − ln[(1 − θ)/(1 − θ₀)].

The minus sign comes from the integral of 1/(1 − θ), which is −ln(1 − θ). Collecting the logarithms defines a quantity used repeatedly below:

Λ(θ) = ln{θ(1 − θ₀)/[θ₀(1 − θ)]} = kt.

Exponentiate to get θ/(1 − θ) = [θ₀/(1 − θ₀)] exp(kt). Inverting both sides gives 1/θ − 1 = [(1 − θ₀)/θ₀] exp(−kt), hence

θ(t) = 1/{1 + [(1 − θ₀)/θ₀] exp(−kt)}.

This is the logistic curve. Setting θ = 1/2 in Λ gives the half-coverage time

t_half = ln[(1 − θ₀)/θ₀]/k,

which is positive when θ₀ < 1/2. The time from 10 % to 90 % is the difference of two values of ln[θ/(1 − θ)], namely ln 9 and −ln 9, divided by k:

t_rise = 2 ln 9/k.

The rise time does not depend on the seed, provided θ₀ ≤ 0.1. The half-coverage time does. For a small seed, a tenfold reduction of θ₀ delays the curve by nearly ln 10/k without changing its shape.

**3. Where uptake is greatest**

Completing the square gives

k θ(1 − θ) = k/4 − k(θ − 1/2)².

The largest possible uptake is therefore k/4, at θ = 1/2. To see whether the surface passes through this point, differentiate the rate along the motion:

d²θ/dt² = k(1 − 2θ) dθ/dt = k² θ(1 − θ)(1 − 2θ).

This is positive below half coverage and negative above it. If θ₀ < 1/2, uptake rises, peaks at half coverage and falls. If θ₀ ≥ 1/2, it falls from the start.

The peak is symmetric in time. Measure time from t_half by s = t − t_half. Since exp(k t_half) = (1 − θ₀)/θ₀, the solution becomes

θ = 1/[1 + exp(−ks)].

Changing s to −s changes θ to 1 − θ, and the product θ(1 − θ) is unchanged. For a recorded curve, the symmetry holds only over times after the start of exposure.

The Langmuir law integrates to −ln[(1 − θ)/(1 − θ₀)] = k_L t, so

θ(t) = 1 − (1 − θ₀) exp(−k_L t)
dθ/dt = k_L(1 − θ₀) exp(−k_L t).

The second line decreases from t = 0 onward. Half coverage is reached at ln[2(1 − θ₀)]/k_L.

**4. One surface model that contains both laws**

Consider oxygen atoms moving on bare silicon. Each can leave with a silicon atom as SiO, at rate k_d, or be captured at an oxide edge. If oxide and bare sites are well mixed, a neighbour of a bare site is oxide with probability θ, so the capture rate per oxygen atom is k_c θ. This is a mean-field assumption, examined in section 7.

The supply comes from the gas. The number density is p/(k_B T_gas). For one velocity component v, the Maxwell distribution is f(v) = √[M/(2πk_B T_gas)] exp[−Mv²/(2k_B T_gas)], with M the mass of O₂. Only molecules moving towards the surface count, and

∫₀^∞ v f(v) dv = √[M/(2πk_B T_gas)] · k_B T_gas/M = √[k_B T_gas/(2πM)].

Multiplication by the density gives the flux

F = p/√(2πM k_B T_gas).

With sticking probability S and two atoms per molecule, bare surface receives J = 2SF oxygen atoms per area and time. Let N be the number of oxygen atoms per area in a full oxide layer, and define k_L = J/N. Let m be the number of mobile oxygen atoms per total surface area, divided by N. Counting gains and losses gives

dm/dt = k_L(1 − θ) − (k_d + k_c θ)m
dθ/dt = k_c θ m.

If m relaxes much faster than θ changes, its gain and loss nearly balance:

m ≈ k_L(1 − θ)/(k_d + k_c θ).

Substitute this into the second equation, divide numerator and denominator by k_d, and write c = k_c/k_d:

dθ/dt = c k_L θ(1 − θ)/(1 + cθ).

For c ≪ 1 the denominator is nearly one, which leaves the autocatalytic law with

k = c k_L.

Most oxygen is then lost as SiO, and more oxide means a better chance of capture. For cθ₀ ≫ 1 the ratio cθ/(1 + cθ) is near one throughout, which leaves the Langmuir law. Nearly every adsorbed atom is then captured, so extra oxide edge brings no benefit. What separates the laws in this model is the competition between capture and loss.

**5. The example in numbers**

Take O₂ at 1.0×10⁻⁶ Torr and 300 K above Si(001) at 950 K, with S = 0.05, k_d = 2.0 s⁻¹, c = 0.20 and θ₀ = 0.01. The flux formula gives F = 3.585×10¹⁴ cm⁻² s⁻¹, so

J = 2 × 0.05 × 3.585×10¹⁴ = 3.585×10¹³ cm⁻² s⁻¹.

Si(001) has 6.781×10¹⁴ surface atoms per cm². The first layer is taken as one SiO₂ unit per surface atom, so N is twice this number, 1.356×10¹⁵ cm⁻². At an oxide density of 2.2 g/cm³ the layer is 0.31 nm thick. The rate constants are

k_L = 3.585×10¹³/1.356×10¹⁵ = 0.0264 s⁻¹
k = 0.20 × 0.0264 = 0.00529 s⁻¹.

The logistic half-coverage time is

t_half = ln 99/k = 4.595/0.00529 s⁻¹ ≈ 869 s, or 14.5 min.

The first quarter of the surface takes 661 s, and the second quarter only 208 s. The 10–90 % rise takes 831 s. Peak uptake is k/4 = 1.32×10⁻³ s⁻¹, which corresponds to 1.79×10¹² oxygen atoms per cm² and second. The initial uptake is 5.23×10⁻⁵ s⁻¹.

The Langmuir law with the same k_L and seed reaches half coverage after ln 1.98/k_L = 25.8 s. The ratio of the two times separates into two factors:

(1/c) × (ln 99/ln 1.98) = 5 × 6.7 ≈ 34.

The factor 5 is the smaller rate constant. The factor 6.7 comes from the extra θ in the rate law; it grows as the seed shrinks (3.7 for a 10 % seed, 10 for a 0.1 % seed) and stays above 2 for any seed below one half. It would remain if the two laws were compared with equal rate constants, although the surface model does not reach the autocatalytic law in that case, since it would need c = 1. In the surface model both factors stem from the loss as SiO: with k_d = 0 and the same k_c = 0.4 s⁻¹, the two equations for m and θ give half coverage after 32 s. At equal coverage the ratio of the uptakes is kθ/k_L = cθ, or 0.1 at half coverage: 1.32×10⁻³ against 1.32×10⁻² s⁻¹.

**6. Corrections within the mean-field model**

*Finite capture.* With c = 0.20, the denominator 1 + cθ is not quite one. The maximum of θ(1 − θ)/(1 + cθ) lies where the numerator of its derivative vanishes:

(1 − 2θ)(1 + cθ) − cθ(1 − θ) = 0.

Expansion gives 1 + cθ − 2θ − 2cθ² − cθ + cθ² = 1 − 2θ − cθ². The positive root of cθ² + 2θ − 1 = 0 is

θ_peak = [√(1 + c) − 1]/c.

For small c this is 1/2 − c/8 to first order. For large c it approaches 1/√c, so the peak moves towards zero coverage. Uptake falls from the start once 1 − 2θ₀ − cθ₀² ≤ 0, that is, when

c ≥ (1 − 2θ₀)/θ₀².

For θ₀ = 0.01 this requires c ≥ 9800. At somewhat smaller c the law can already be close to Langmuir, yet keep a slight early rise.

The time follows by separating variables again. Since (1 + cθ)/[θ(1 − θ)] = 1/[θ(1 − θ)] + c/(1 − θ),

c k_L t = Λ(θ) + c ln[(1 − θ₀)/(1 − θ)].

In the example the peak moves from 0.500 to 0.477. The half-coverage time becomes (4.595 + 0.20 × 0.683)/0.00529 s⁻¹ ≈ 895 s, which is 3 % longer than the logistic value.

Direct integration of the two equations for m and θ, starting with no mobile oxygen, also gives 895 s and 0.477. The fast-relaxation step is therefore sound here, as expected from k_d = 2.0 s⁻¹ being far larger than k. The steady number of mobile atoms per bare silicon site is at most J/k_d divided by the site density, or 0.026, so they are indeed few.

*Spontaneous nucleation.* Let bare sites also convert without oxide nearby, at rate rk:

dθ/dt = k(r + θ)(1 − θ).

The derivative of the right side with respect to θ is k(1 − r − 2θ), so the peak lies at

θ_peak = (1 − r)/2,

provided r < 1 and θ₀ lies below this value. For r ≥ 1 uptake falls from the start, and for r ≫ 1 the law becomes Langmuir with constant rk. To integrate, use

1/[(r + θ)(1 − θ)] = [1/(r + θ) + 1/(1 − θ)]/(1 + r).

This gives (r + θ)/(1 − θ) = A E, with A = (r + θ₀)/(1 − θ₀) and E = exp[k(1 + r)t]. Multiplying out, r + θ = A E − A E θ, and therefore

θ(t) = (A E − r)/(1 + A E).

This form accepts θ₀ = 0. Setting θ = 1/2 gives A E = 2r + 1, so

t_half = ln[(1 + 2r)/A]/[k(1 + r)].

With r = 0.01 the peak moves only to 0.495, but the half-coverage time for the 1 % seed drops from 869 to 734 s. The reason is the factor r + θ, which is twice as large at the start as θ alone. An initially bare surface with the same r needs 866 s, so in this example slow nucleation replaces the seed almost completely. The position of the peak is therefore a poor measure of weak nucleation. The delay is a sensitive one, but only if the seed coverage is known, since a seed and nucleation can give nearly the same delay.

*Temperature.* Let desorption and capture have barriers of 3.5 and 1.0 eV, rough values chosen for the example. With k_c = 0.4 s⁻¹ at 950 K, the capture barrier implies a prefactor of only 8×10⁴ s⁻¹, far below a vibrational frequency, so it is an effective number and not the barrier of an elementary step. Then

c ∝ exp[(3.5 eV − 1.0 eV)/(k_B T)],

which falls as the surface gets hotter, because the larger barrier belongs to the loss. With pressure and sticking held fixed, a surface 10 K hotter has c = 0.146 instead of 0.20. Half coverage then takes 1220 s instead of 895 s, an increase of 36 %. A hotter surface oxidizes more slowly in this regime, and a modest temperature error outweighs the finite-capture correction.

**7. What the mixing assumption costs**

Let each bare site convert at k times the oxidized fraction of its neighbours. The mean uptake is k times the probability that a site is bare while a chosen neighbour is oxide. If P is the probability that both sites of a neighbouring pair are oxide, then

dθ/dt = k(θ − P),

since a site is oxide with probability θ, and its neighbour is then either oxide or bare. For independent sites P = θ², and the autocatalytic law returns. Clustering makes P larger than θ² and lowers the uptake at a given coverage.

The size of this effect was found on a square lattice of 300 × 300 sites with four neighbours each, periodic edges, 1 % random seeds and time steps of 0.02/k. One run was made for each case:

Sites reshuffled at every step: k t_half = 4.66, peak at θ = 0.50, peak uptake 0.250k.
Sites kept in place: k t_half = 10.91, peak at θ = 0.44, peak uptake 0.067k.

The logistic values are 4.60, 0.50 and 0.250k. Reshuffling reproduces them within 2 %, relative to the logistic values. Without reshuffling, the oxide spreads as compact patches, and half coverage takes 2.3 to 2.4 times as long as the logistic law predicts for the same k. The digits of 10.91 are not all converged: in continuous time, runs of this size scatter by about 0.13 around k t_half ≈ 10.8. At the clustered peak, θ − P = 0.067 gives P ≈ 0.37, whereas independent sites would give 0.44² ≈ 0.19. Nearly twice as many neighbouring pairs are already oxide, so fewer edges are available for growth.

The shift of the peak to 0.44 is a result of this simulation, not of a derived formula. The maximum is flat, so a single run fixes its position only to within a few hundredths. A maximum at half coverage belongs to the well-mixed law and is not a general property of island growth.

**8. Etching of the bare patches**

The oxygen lost as SiO takes silicon with it. On bare surface, the number of mobile atoms per bare area is Nm/(1 − θ) = J/(k_d + k_c θ). Multiplication by k_d gives the silicon loss per bare area and time, J/(1 + cθ). With ρ the number of silicon atoms per volume, a patch that is still bare at time t has been lowered by

d = (1/ρ) ∫ J/(1 + cθ) dt.

Replace dt by (1 + cθ)dθ/[c k_L θ(1 − θ)]. The factor 1 + cθ cancels, J/k_L equals N, and the remaining integral is Λ:

d = [N/(cρ)] Λ(θ).

With ρ = 4.994×10²² cm⁻³, the prefactor is 1.36 nm. At half coverage

d = 1.36 nm × 4.595 ≈ 6.2 nm.

This is about 20 times the thickness of the oxide layer. The model treats the surface as flat, and its own numbers contradict that assumption: oxide formed early would stand well above the bare patches beside it. The walls between them would offer extra silicon and new edges, whose effect on θ(t) is not sized here. The autocatalytic limit itself makes this hard to avoid, because it needs small c, and d grows as 1/c at given coverage and seed.

**9. The real surface**

The example is set in low-pressure oxidation of Si(001), where oxide growth competes with the loss of SiO. The pressure and temperature are round values for that regime. The sticking probability, k_d and the barriers are rough, while c, θ₀ and r are choices that make the mechanism visible, not measured constants. The model has no decomposition of finished oxide, so it predicts eventual full coverage at any pressure. It therefore cannot locate the boundary at which real silicon stops growing oxide and is only etched. The times above are for one layer at low pressure and should not be carried over to thicker oxides or to growth at much higher pressure. Of the assumptions sized here, good mixing matters most for the half-coverage time: in the lattice model with 1 % random seeds, clustering raises it by a factor of 2.3 to 2.4 at fixed k, from about 14 to 34 min. This ranking holds for the chosen seed and a 10 K error. The factor is about 1.4 for a 10 % seed and 4.4 for a 0.1 % seed, and a surface 30 K hotter would lengthen the time by a factor of 2.5 with the barriers above. The 6.2 nm etch depth is a warning about the model, not a prediction to be designed to.

**10. Using the result**

To identify the law from a measured coverage curve, compute

q(θ) = (dθ/dt)/[θ(1 − θ)].

The models above predict

autocatalytic: q = k
finite capture: q = k/(1 + cθ)
with nucleation: q = k(1 + r/θ)
Langmuir: q = k_L/θ.

A q that is constant over the whole range supports the logistic curve, and is stronger evidence than a peak near one half. Low coverages must be included. In the clustered growth of section 7, q falls from about k at the start to 0.27k at θ = 0.44, then changes by less than a tenth up to θ = 0.8. A constant q in the upper range alone therefore does not show good mixing. The ends of the range need care, since small errors in θ are magnified where θ or 1 − θ is small. The signal must also be scaled so that θ = 1 is one full layer. If a second layer contributes, neither the peak position nor q has the meaning given here.

For simulation of a well-mixed surface with small c, use the closed logistic form when the seed is known and nucleation is negligible, and the form with r when the surface starts bare. For finite c, the formula for t(θ) cannot be inverted in elementary terms for general c, but t increases steadily with θ, so a bracketed root search between θ₀ and 1 finds the coverage at any t > 0. When the rates behind k are uncertain, k can be fitted to a curve measured at one temperature and pressure, provided q is nearly constant over the whole range. A fitted k does not correct for clustering, which changes the shape of the curve as well as its time scale. The relation k = 2ScF/N, which makes k proportional to pressure, holds only while S and c stay fixed and capture remains weak. The values used here are collected in the numerical output below.

Computed results

```
INPUTS (rough typical values, Si(001) in O2)
O2 pressure = 1.0e-06 Torr
gas temperature = 300 K
surface temperature = 950 K
sticking probability S = 0.05
SiO desorption rate k_d = 2.0 1/s
capture ratio c = 0.20
seed coverage theta0 = 0.01
oxide density = 2.2 g/cm3
SUPPLY AND RATES
O2 flux F = 3.585e+14 1/(cm2 s)
O supply on bare area J = 3.585e+13 1/(cm2 s)
surface Si sites = 6.781e+14 1/cm2
O in full oxide layer N = 1.356e+15 1/cm2
silicon atomic density = 4.994e+22 1/cm3
oxide layer thickness = 0.31 nm
Langmuir constant k_L = 2.6438e-02 1/s
autocatalytic constant k = 5.2876e-03 1/s
AUTOCATALYTIC AND LANGMUIR UPTAKE
autocatalytic half-coverage time = 869.0 s = 14.48 min
autocatalytic 10-90 % rise time = 831.1 s
coverage at peak, integrated = 0.500
peak uptake k/4 = 1.322e-03 1/s
peak O uptake = 1.793e+12 1/(cm2 s)
peak / initial autocatalytic uptake = 25.25
Langmuir half-coverage time = 25.8 s
theta: autocatalytic time s, rate 1/s; Langmuir time s, rate 1/s
0.01: 0.0, 5.23e-05; 0.0, 2.62e-02
0.25: 661.3, 9.91e-04; 10.5, 1.98e-02
0.50: 869.0, 1.32e-03; 25.8, 1.32e-02
0.75: 1076.8, 9.91e-04; 52.1, 6.61e-03
0.99: 1738.1, 5.23e-05; 173.8, 2.64e-04
NEGLECTED EFFECTS
finite capture: peak coverage = 0.477
finite capture: half time = 894.9 s
full adatom model: peak coverage = 0.477
full adatom model: half time = 895.0 s
adatoms per bare Si site, upper value = 0.026
adatom share lost as SiO at half coverage = 0.909
nucleation ratio r = 0.01
with nucleation: peak coverage = 0.495
with nucleation and seed: half time = 734.4 s
with nucleation, bare start: half time = 866.0 s
barriers: desorption 3.5 eV, capture 1.0 eV
surface hotter by 10 K: c = 0.146, half time = 1220.4 s
etch depth of bare patch at half coverage = 6.24 nm
mixed lattice: k t_half = 4.66, peak coverage = 0.50, peak rate/k = 0.250
logistic law: k t_half = 4.60
clustered lattice: k t_half = 10.91, peak coverage = 0.44, peak rate/k = 0.067
```
